# The sharp cutoff in the Langreth–Mehl functional

## Statement

Hartree atomic units are used, and the density $n(\mathbf r)$ is spin-unpolarised and held fixed. The Langreth–Mehl (LM) correction to the local density approximation (LDA), with correlation taken in the random phase approximation, is

$$\Delta E_{\rm LM}=E_{xc}-E_{xc}^{\rm LDA}=a\int G\left(2e^{-F}-\frac79\right)d^3r, \tag{1}$$

$$G=\frac{|\nabla n|^2}{n^{4/3}},\qquad F=(9\pi)^{1/6}f\,\frac{|\nabla n|}{n^{7/6}},\qquad a=\frac{\pi}{16\,(3\pi^2)^{4/3}} .$$

Here $a$ = 0.002144, and the cutoff parameter is taken as $f$ = 0.15.

Equation (1) assumes that the correlation gradient spectrum is removed **abruptly** below the wave vector $k_c=f|\nabla n|/n$. Let the step be replaced by a monotonic switch with the same mean position and with root-mean-square width $\sigma k_c$. The resulting energy change $\delta E$ has three properties.

1. It is non-negative for every such switch.
2. Its leading term depends on the shape of the switch through the variance alone:

$$\delta E_1=a\,\sigma^2\int G\,F^2e^{-F}\,d^3r. \tag{2}$$

3. This term obeys $\delta E_1\le 4e^{-2}a\sigma^2\int G\,d^3r$.

For a model Mg atom with assumed shell exponents, and a linear switch of assumed half-width $wk_c$ with $w$ = 0.5, the correction is $\delta E_1$ = 0.0326 hartree. This is 9.2 % of $|\Delta E_{\rm LM}|$.

## Where the assumption enters

The local Fermi and screening wave vectors are

$$k_F=(3\pi^2n)^{1/3},\qquad k_s=\left(\frac{4k_F}{\pi}\right)^{1/2}=2\left(\frac{3n}{\pi}\right)^{1/6}.$$

The model has two premises for the second-order gradient energy per volume. Exchange contributes $-\tfrac79aG$ and is not cut off. Correlation contributes $2aG$, distributed over the wave vector $k$ of the density fluctuations with the normalised spectrum

$$z(k)=\frac{2\sqrt3}{k_s}\,e^{-2\sqrt3\,k/k_s},\qquad \int_0^\infty z(k)\,dk=1 .$$

Let $W(k/k_c)$ be the fraction of the spectrum kept at $k$. Then

$$\Delta E=a\int G\left(2\Phi-\frac79\right)d^3r,\qquad \Phi=\int_0^\infty W(k/k_c)\,z(k)\,dk. \tag{3}$$

With $x=k/k_c$ the exponent in $z$ becomes $-Fx$, because

$$\frac{2\sqrt3\,k_c}{k_s}=\sqrt3\left(\frac{\pi}{3}\right)^{1/6}f\,\frac{|\nabla n|}{n^{7/6}}=F .$$

The retained fraction of the correlation term is therefore

$$\Phi(F)=F\int_0^\infty W(x)\,e^{-Fx}\,dx. \tag{4}$$

The assumption enters at this point. The unit step $W=\Theta(x-1)$ gives $\Phi=e^{-F}$, and (3) reduces to (1).

## Proof of the correction

Let $W$ rise monotonically from $W(0)=0$ to $W(\infty)=1$, with the same form at every point in space. Its derivative $p(x)=W'(x)$ is non-negative and integrates to one, so it defines an average $\langle\cdots\rangle$. We require a finite third moment and set

$$\langle x\rangle=1,\qquad \langle(x-1)^2\rangle=\sigma^2 .$$

The first condition is the convention that fixes $k_c$: a switch with another mean is brought to this form by rescaling $f$.

For $F>0$, integration of (4) by parts leaves no boundary term. Points with $F=0$ have $G=0$ and do not contribute. Hence

$$\Phi(F)=\langle e^{-Fx}\rangle,\qquad \delta E=\Delta E-\Delta E_{\rm LM}=2a\int G\left[\langle e^{-Fx}\rangle-e^{-F}\right]d^3r. \tag{5}$$

**Sign.** The exponential is convex, so Jensen's inequality gives $\langle e^{-Fx}\rangle\ge e^{-F\langle x\rangle}=e^{-F}$. Since $G\ge0$, it follows that $\delta E\ge0$.

**Leading term.** Taylor's theorem about $x=1$ gives

$$e^{-Fx}=e^{-F}\left[1-F(x-1)+\tfrac12F^2(x-1)^2\right]+R .$$

For $x\ge0$ the third derivative of $e^{-Fx}$ is at most $F^3$ in magnitude, so $|R|\le F^3|x-1|^3/6$. On averaging, the linear term vanishes and the quadratic term gives $\tfrac12\sigma^2F^2e^{-F}$. Insertion in (5) yields (2), with the error bound

$$|\delta E-\delta E_1|\le\frac a3\,\langle|x-1|^3\rangle\int G\,F^3\,d^3r .$$

The integrand $GF^3$ is proportional to $(|\nabla n|/n)^5\,n^{1/6}$. The integral is thus finite for an exponentially decaying density with bounded $|\nabla n|/n$, although $F$ grows without limit in the tail. For switches of fixed shape and shrinking width the error is at most of order $\sigma^3$.

**Bound.** The function $F^2e^{-F}$ has its maximum $4e^{-2}$ at $F=2$, which proves the third property.

In terms of the integrals

$$J=\int G\,d^3r,\qquad I_m=\int G\,F^me^{-F}\,d^3r,$$

the results read $\Delta E_{\rm LM}=2aI_0-\tfrac79aJ$ and $\delta E_1=a\sigma^2I_2$.

## Two switches in closed form

**Linear ramp.** Let $W$ rise linearly between $x=1-w$ and $x=1+w$, with $0<w\le1$. Then $p=1/(2w)$ on this interval, $\sigma^2=w^2/3$, and

$$\Phi=e^{-F}\,\frac{\sinh wF}{wF}=e^{-F}\left[1+\frac{w^2F^2}{6}+\frac{w^4F^4}{120}+\cdots\right]. \tag{6}$$

The first two corrections are

$$\delta E_1=\frac{a\,w^2}{3}I_2,\qquad \delta E_2=\frac{a\,w^4}{60}I_4 .$$

Every term of the series is positive, so each partial sum is a lower bound on $\delta E$ for the ramp.

**Skewed switch.** The gamma distribution $p=\nu^\nu x^{\nu-1}e^{-\nu x}/\Gamma(\nu)$ has mean one and variance $\sigma^2=1/\nu$. It gives

$$\Phi=(1+\sigma^2F)^{-1/\sigma^2}. \tag{7}$$

Since $\ln\Phi=-F+\tfrac12\sigma^2F^2+O(\sigma^4)$, this switch has the same leading term (2).

## Size in a model Mg atom

The twelve electrons are placed in three nodeless Slater shells with occupations $N_j=2,8,2$:

$$n(r)=\sum_{j=1}^{3}N_j\,\frac{(2\zeta_j)^{2j+1}}{4\pi\,(2j)!}\;r^{2j-2}\,e^{-2\zeta_jr}.$$

The assumed exponents are $\zeta_1$ = 11.6, $\zeta_2$ = 3.9 and $\zeta_3$ = 1.1 per bohr. All numbers below belong to this model density and to the assumed switches.

Radial quadrature gives $J$ = 382, $I_0$ = 66.2, $I_1$ = 100, $I_2$ = 182 and $I_4$ = 836. With the sharp cutoff, the exchange gradient term is −0.636 hartree. The correlation gradient term is 0.284 hartree, which is 17 % of its uncut value $2aJ$. Their sum is $\Delta E_{\rm LM}$ = −0.353 hartree.

The table gives the corrections in hartree for three assumed ramp widths. The full $\delta E$ is obtained from (5) with the closed form in (6).

| $w$ | $\sigma$ | $\delta E_1$ | $\delta E_1+\delta E_2$ | full $\delta E$ | full $\delta E$ in % of $\lvert\Delta E_{\rm LM}\rvert$ |
|---|---|---|---|---|---|
| 0.25 | 0.144 | 0.008139 | 0.008255 | 0.008256 | 2.3 |
| 0.5 | 0.289 | 0.03255 | 0.03442 | 0.03449 | 9.8 |
| 1 | 0.577 | 0.1302 | 0.1601 | 0.1646 | 46.7 |

For $w$ = 0.5, the first correction is 0.886 eV, or 11 % of the retained correlation gradient term. The ratio $\delta E/\delta E_1$ is 1.06 for this ramp.

The mean of $F$ weighted with $G$ is 1.99, close to the maximum of $F^2e^{-F}$, and $\delta E_1$ reaches 88 % of its upper bound. The region inside $r$ = 0.3 bohr supplies 54 % of $\delta E_1$. The region beyond $r$ = 2 bohr supplies 3.6 %.

## Equivalent change of the cutoff parameter

Because $F$ is proportional to $f$, equation (1) gives $\partial\Delta E_{\rm LM}/\partial f=-2aI_1/f$. To order $\sigma^2$, a sharp cutoff therefore reproduces the energy of the smooth one if $f$ is changed by

$$\frac{\delta f}{f}=-\frac{\sigma^2}{2}\,\frac{I_2}{I_1}. \tag{8}$$

For the model atom with $w$ = 0.5, this lowers $f$ from 0.15 to 0.139, a reduction of 7.6 %.

Matching the integrands point by point would instead require $\delta f/f=-\sigma^2F/2$, which varies with position. With the integrals in (8) restricted to the inside of $r$ = 0.3 bohr, the reduction is 9.9 %. Restricted to the outside, it is 5.9 %. A single readjusted $f$ thus absorbs the width of the switch in the total energy of this density, but does not reproduce how the correction is divided between the two regions.